**Complex cavity frequency against the full master equation**

For a number-conserving Hamiltonian, zero temperature and at most one excitation, the one-excitation block of the density matrix equals |ψ⟩⟨ψ|, where ψ evolves with the cavity frequency ω_c − iκ/2 and κ is the decay rate of the photon number. The program asserts this for a molecule with two displaced harmonic surfaces, comparing a Runge–Kutta solution of the master equation with a separately propagated wavefunction; the largest difference between matrix elements is 5.2e-11. It also asserts that the missing ground-state density equals an integral over emission times, and the output shows that this density is mixed, with purity 0.56. After a sudden π pulse the master equation gives an electronic excitation of 0.935, the wavefunction 0.006. For a molecule without vibration, further assertions cover a superposition with the ground state, a start with two excitations, dephasing, thermal photons and a steady laser. Under a weak laser of strength F, doubling F multiplies the excited population by 4.00 and the wavefunction's deficit by 16.0. The omitted part of the density matrix is asserted to equal its integral formula and to have no negative eigenvalue beyond rounding.

## Check in Python

```python
"""
Result under test: with number-conserving H and photon loss at zero
temperature, the one-excitation block of the Lindblad density matrix equals
|psi><psi|, where psi evolves with cavity frequency w_c - i*kappa/2.
The ground block is missing from psi; it is a mixture over emission times.
Re-excitation, heat, higher manifolds or dephasing end the exactness.

Symbols: g, e = electronic states; 0, 1 = photon number; kappa = decay rate
of the photon number; coupling = light-matter energy; quantum = vibrational
energy; shift = displacement of the excited surface. Energies are in eV,
lengths in angstrom, times in hbar/eV (hbar = 1 in the equations).
Vibrational zero-point energy is the same on both surfaces and is dropped.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm

gap, cavity, coupling, kappa = 2.0, 2.0, 0.1, 0.1
quantum, mass_u, shift = 0.1, 10.0, 0.1
mass = mass_u * const.atomic_mass
quantum_J = quantum * const.e
zero_point = const.hbar / np.sqrt(2 * mass * quantum_J) * 1e10
alpha = shift / (2 * zero_point)


def lowering(n):
    return np.diag(np.sqrt(np.arange(1, n)), 1)


def liouvillian(H, jumps):
    """Generator acting on the row-major vector of rho."""
    one = sp.identity(H.shape[0], format="csr")

    def two_sided(left, right):
        return sp.kron(sp.csr_matrix(left), sp.csr_matrix(right).T,
                       format="csr")

    L = -1j * (two_sided(H, one) - two_sided(one, H))
    for rate, J in jumps:
        JJ = J.conj().T @ J
        L = L + rate * (two_sided(J, J.conj().T)
                        - 0.5 * two_sided(JJ, one)
                        - 0.5 * two_sided(one, JJ))
    return L.tocsr()


def simpson_weights(steps, dt):
    assert steps % 2 == 0
    w = np.ones(steps + 1)
    w[1:-1:2], w[2:-1:2] = 4, 2
    return w * dt / 3


def surfaces(nv):
    b = lowering(nv)
    Hg = quantum * b.T @ b
    He = Hg + gap * np.eye(nv) - quantum * alpha * (b + b.T)
    return Hg, He, zero_point * (b + b.T)


def complex_frequency_run(nv, dt, steps):
    """Wavefunction history in the order (e0, g1), vertical start in e0."""
    Hg, He, _ = surfaces(nv)
    one = np.eye(nv)
    Heff = np.block([[He, coupling * one],
                     [coupling * one, Hg + (cavity - 0.5j * kappa) * one]])
    U = expm(-1j * Heff * dt)
    history = np.zeros((steps + 1, 2 * nv), complex)
    history[0, 0] = 1
    for k in range(steps):
        history[k + 1] = U @ history[k]
    return history


def emission_mixture(history, dt):
    """Ground-state nuclear density as an integral over emission times."""
    steps, nv = len(history) - 1, history.shape[1] // 2
    remaining = dt * (steps - np.arange(steps + 1))
    packets = history[:, nv:] * np.exp(
        -1j * quantum * np.outer(remaining, np.arange(nv)))
    w = simpson_weights(steps, dt)
    return kappa * (packets.T * w) @ packets.conj()


# ---------- molecule with nuclear motion: full master equation ----------
nv, dt = 24, 0.1
Hg, He, position = surfaces(nv)
Pg, Pe = np.diag([1.0, 0.0]), np.diag([0.0, 1.0])
to_g = np.array([[0.0, 1.0], [0.0, 0.0]])
ph = lowering(2)
I2, Iv = np.eye(2), np.eye(nv)


def kron3(x, y, z):
    return np.kron(np.kron(x, y), z)


a_full = kron3(I2, ph, Iv)
H_full = (kron3(Pg, I2, Hg) + kron3(Pe, I2, He)
          + cavity * a_full.T @ a_full
          + coupling * (kron3(to_g.T, ph, Iv) + kron3(to_g, ph.T, Iv)))
L_full = liouvillian(H_full, [(kappa, a_full)])
g0 = np.arange(nv)
g1, e0, e1 = g0 + nv, g0 + 2 * nv, g0 + 3 * nv
single = np.concatenate([e0, g1])

times = [10.0, 25.0, 50.0, 100.0]
history = complex_frequency_run(nv, dt, int(round(times[-1] / dt)))
vec = np.zeros((4 * nv) ** 2, complex)
vec[e0[0] * 4 * nv + e0[0]] = 1
start, table, worst = 0.0, [], 0.0
for t in times:
    sol = solve_ivp(lambda _, y: L_full @ y, (start, t), vec,
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    vec, start = sol.y[:, -1], t
    rho = vec.reshape(4 * nv, 4 * nv)
    psi = history[int(round(t / dt))]
    block = rho[np.ix_(single, single)]
    worst = max(worst, np.abs(block - np.outer(psi, psi.conj())).max())
    pops = np.real(np.diag(rho))
    table.append((t, pops[e0].sum(), np.linalg.norm(psi[:nv]) ** 2,
                  pops[g1].sum(), np.linalg.norm(psi[nv:]) ** 2,
                  pops[g0].sum()))
    assert np.abs(rho[np.ix_(e1, e1)]).max() < 1e-12
assert worst < 1e-7

ground = rho[np.ix_(g0, g0)]
mixture = emission_mixture(history, dt)
ground_error = np.abs(ground - mixture).max()
assert ground_error < 1e-6
p_ground = np.trace(ground).real
norm = np.linalg.norm(psi) ** 2
assert abs(p_ground - (1 - norm)) < 1e-7

returned = ground / p_ground


def mean(op):
    return np.trace(returned @ op).real


mean_q, mean_vib = mean(position), mean(Hg)
purity = mean(returned)
gap_op = He - Hg
mean_gap = mean(gap_op)
gap_spread = np.sqrt(mean(gap_op @ gap_op) - mean_gap ** 2)
slope = mass * (quantum_J / const.hbar) ** 2 * shift * 1e-20 / const.e
assert abs(mean_gap - (gap - slope * mean_q)) < 1e-8
assert purity < 0.95 and mean_vib > 0.005

# A larger vibrational basis must leave the ground-state results unchanged.
bigger = emission_mixture(complex_frequency_run(32, dt, len(history) - 1), dt)
q_bigger = np.trace(bigger @ surfaces(32)[2]).real / np.trace(bigger).real
assert abs(q_bigger - mean_q) < 1e-5

# Sudden pi pulse on the molecule at the final time.
flip = kron3(to_g + to_g.T, I2, Iv)
excited_el = np.concatenate([e0, e1])
after = flip @ rho @ flip
pulse_true = np.real(np.diag(after))[excited_el].sum()
psi_full = np.zeros(4 * nv, complex)
psi_full[single] = psi
pulse_psi = np.sum(np.abs((flip @ psi_full)[excited_el]) ** 2)
assert abs(pulse_true - pulse_psi - np.trace(mixture).real) < 1e-6

# ---------- molecule without vibration: limits of the exactness ----------
nph = 6
dim = 2 * nph
a = np.kron(I2, lowering(nph))
s = np.kron(to_g, np.eye(nph))
photons, excited = a.T @ a, s.T @ s
number = photons + excited
exchange = coupling * (s.T @ a + s @ a.T)
H = gap * number + exchange
manifold = np.rint(np.diag(number)).astype(int)
m0, m1, m2 = (np.where(manifold == k)[0] for k in range(3))
G0, E0, E1 = 0, nph, nph + 1


def evolve(H, jumps, psi0, t):
    L = liouvillian(H, jumps).toarray()
    out = expm(L * t) @ np.outer(psi0, psi0.conj()).ravel()
    return out.reshape(dim, dim)


def no_jump(H, jumps, psi0, t):
    loss = sum(rate * J.conj().T @ J for rate, J in jumps)
    return expm(-1j * (H - 0.5j * loss) * t) @ psi0


def above_ground(rho):
    return np.real(np.diag(rho))[manifold > 0].sum()


def basis(k):
    return np.eye(dim, dtype=complex)[k]


loss_only = [(kappa, a)]
t_small = 20.0

# Superposition of ground state and one excitation.
psi0 = (basis(G0) + basis(E0)) / np.sqrt(2)
true_sup = evolve(H, loss_only, psi0, t_small)
psi_sup = no_jump(H, loss_only, psi0, t_small)
nh_sup = np.outer(psi_sup, psi_sup.conj())
for rows, cols in ((m1, m1), (m1, m0)):
    sel = np.ix_(rows, cols)
    assert np.abs(true_sup[sel] - nh_sup[sel]).max() < 1e-10
sup_true, sup_nh = true_sup[0, 0].real, nh_sup[0, 0].real
assert sup_true > sup_nh + 0.05

# Two excitations: top manifold exact, the one below is missed.
true_two = evolve(H, loss_only, basis(E1), t_small)
psi_two = no_jump(H, loss_only, basis(E1), t_small)
sel = np.ix_(m2, m2)
assert np.abs(true_two[sel]
              - np.outer(psi_two[m2], psi_two[m2].conj())).max() < 1e-10
two_true = np.real(np.diag(true_two))[m1].sum()
two_nh = np.sum(np.abs(psi_two[m1]) ** 2)
assert two_true > two_nh + 0.05

# Dephasing: jumps that stay inside the one-excitation manifold.
dephasing = 0.05
with_deph = loss_only + [(dephasing, excited)]
deph_true = above_ground(evolve(H, with_deph, basis(E0), t_small))
deph_nh = np.linalg.norm(no_jump(H, with_deph, basis(E0), t_small)) ** 2
assert deph_true > deph_nh + 0.05

# Thermal photons: late molecular population.
n_th, t_late = 0.05, 2000.0
heat = [(kappa * (n_th + 1), a), (kappa * n_th, a.T)]
hot = evolve(H, heat, basis(E0), t_late)
hot_true = np.trace(hot @ excited).real
hot_formula = n_th / (1 + 2 * n_th)
hot_nh = np.linalg.norm(no_jump(H, loss_only, basis(E0), t_late)) ** 2
assert abs(hot_true - hot_formula) < 1e-8 and hot_nh < 1e-10


def bose(energy, kelvin):
    return 1 / np.expm1(energy * const.e / (const.k * kelvin))


# Steady laser on the molecule, tuned to the lower polariton, in the frame
# rotating at the laser frequency (cavity - coupling).
def driven(F):
    return coupling * number + exchange + F * (s + s.T)


weak, t_drive = [0.0005, 0.001], 40.0
weak_pop, weak_err = [], []
for F in weak:
    p = above_ground(evolve(driven(F), loss_only, basis(G0), t_drive))
    c = no_jump(driven(F), loss_only, basis(G0), t_drive)
    weak_pop.append(p)
    weak_err.append(p - np.sum(np.abs(c[manifold > 0]) ** 2))
pop_ratio = weak_pop[1] / weak_pop[0]
err_ratio = weak_err[1] / weak_err[0]
assert abs(pop_ratio - 4) < 0.1 and abs(err_ratio - 16) < 0.5

F_strong, t_long = 0.02, 400.0
Hd = driven(F_strong)
drive_rows = []
for t in (t_drive, t_long):
    r = evolve(Hd, loss_only, basis(G0), t)
    c = no_jump(Hd, loss_only, basis(G0), t)
    top = r[nph - 1, nph - 1].real + r[dim - 1, dim - 1].real
    assert top < 1e-4
    drive_rows.append((t, above_ground(r),
                       np.sum(np.abs(c[manifold > 0]) ** 2)))
assert drive_rows[1][1] > 0.1 and drive_rows[1][2] < 0.01

# The omitted part as an integral over the last photon loss.
steps = 400
h = t_drive / steps
step_rho = expm(liouvillian(Hd, loss_only).toarray() * h)
step_psi = expm(-1j * (Hd - 0.5j * kappa * photons) * h)
powers = [np.eye(dim, dtype=complex)]
for _ in range(steps):
    powers.append(step_psi @ powers[-1])
r = np.outer(basis(G0), basis(G0)).ravel()
omitted = np.zeros((dim, dim), complex)
for k, w in enumerate(simpson_weights(steps, h)):
    V = powers[steps - k] @ a
    omitted += w * kappa * V @ r.reshape(dim, dim) @ V.conj().T
    if k < steps:
        r = step_rho @ r
c = no_jump(Hd, loss_only, basis(G0), t_drive)
difference = (evolve(Hd, loss_only, basis(G0), t_drive)
              - np.outer(c, c.conj()))
omitted_error = np.abs(difference - omitted).max()
lowest = np.linalg.eigvalsh((difference + difference.conj().T) / 2)[0]
assert omitted_error < 1e-7 and lowest > -1e-10

# ------------------------------- output -------------------------------
print("MOLECULE WITH NUCLEAR MOTION")
print(f"vertical gap = {gap:.2f} eV, cavity = {cavity:.2f} eV")
print(f"coupling = {coupling:.2f} eV, kappa = {kappa:.2f} eV")
print(f"vibrational quantum = {quantum:.2f} eV, mass = {mass_u:.1f} u")
print(f"surface displacement = {shift:.3f} angstrom")
print(f"zero-point width = {zero_point:.4f} angstrom")
print(f"Huang-Rhys factor = {alpha**2:.4f}")
print("ME = master equation, CF = complex frequency")
print("t(hbar/eV) e0:ME  e0:CF   g1:ME  g1:CF   g0:ME")
for row in table:
    print("%6.1f   %.5f %.5f %.5f %.5f %.5f" % row)
print(f"largest element error, one-excitation block = {worst:.1e}")
print(f"final time = {times[-1] * const.hbar / const.e * 1e15:.2f} fs")
print(f"final norm of psi = {norm:.5f}")
print(f"final e0 share if psi is renormalised = {table[-1][2] / norm:.5f}")
print("RETURNED MOLECULES (g0) AT FINAL TIME")
print(f"largest error of emission-time integral = {ground_error:.1e}")
print(f"mean position = {mean_q:.4f} angstrom")
print(f"mean vibrational energy = {mean_vib:.4f} eV")
print(f"purity of nuclear state = {purity:.4f}")
print(f"gap slope = {slope:.4f} eV/angstrom")
print(f"mean vertical gap = {mean_gap:.4f} eV")
print(f"spread of vertical gap = {gap_spread:.4f} eV")
print(f"same spread, vibrational ground state = {quantum * alpha:.4f} eV")
print(f"electronic excitation after pi pulse, ME = {pulse_true:.5f}")
print(f"electronic excitation after pi pulse, CF = {pulse_psi:.5f}")
print("MOLECULE WITHOUT VIBRATION, same gap, coupling, kappa")
print(f"time for next three tests = {t_small:.1f} hbar/eV")
print(f"start (g0+e0)/sqrt2: g0 ME {sup_true:.5f}, CF {sup_nh:.5f}")
print(f"start e1: one-excitation ME {two_true:.5f}, CF {two_nh:.5f}")
print(f"dephasing rate = {dephasing:.3f} eV, start e0")
print(f"  one-excitation ME {deph_true:.5f}, CF {deph_nh:.5f}")
print(f"thermal photons n = {n_th:.3f}, time = {t_late:.0f} hbar/eV")
print(f"  e population ME {hot_true:.6f}, n/(1+2n) {hot_formula:.6f}")
print(f"  CF norm {hot_nh:.1e}")
print(f"n at 300 K: 2.0 eV {bose(2.0, 300):.1e}, 0.2 eV {bose(0.2, 300):.1e}")
print(f"weak drives F = {weak[0]:.4f}, {weak[1]:.4f} eV, t = {t_drive:.0f}")
print(f"  excited population = {weak_pop[0]:.3e}, {weak_pop[1]:.3e}")
print(f"  CF deficit = {weak_err[0]:.3e}, {weak_err[1]:.3e}")
print(f"  ratios: population {pop_ratio:.3f}, deficit {err_ratio:.3f}")
print(f"strong drive F = {F_strong:.3f} eV, excited population")
for t, p, q in drive_rows:
    print(f"  t = {t:.0f} hbar/eV: ME {p:.5f}, CF {q:.2e}")
print(f"error of omitted-part integral = {omitted_error:.1e}")
print(f"lowest eigenvalue of omitted part = {lowest:.1e}")
print("success")
```

Printed output:

```
MOLECULE WITH NUCLEAR MOTION
vertical gap = 2.00 eV, cavity = 2.00 eV
coupling = 0.10 eV, kappa = 0.10 eV
vibrational quantum = 0.10 eV, mass = 10.0 u
surface displacement = 0.100 angstrom
zero-point width = 0.0457 angstrom
Huang-Rhys factor = 1.1961
ME = master equation, CF = complex frequency
t(hbar/eV) e0:ME  e0:CF   g1:ME  g1:CF   g0:ME
  10.0   0.42224 0.42224 0.39578 0.39578 0.18198
  25.0   0.43377 0.43377 0.02117 0.02117 0.54507
  50.0   0.25857 0.25857 0.06199 0.06199 0.67943
 100.0   0.06540 0.06540 0.00627 0.00627 0.92833
largest element error, one-excitation block = 5.2e-11
final time = 65.82 fs
final norm of psi = 0.07167
final e0 share if psi is renormalised = 0.91251
RETURNED MOLECULES (g0) AT FINAL TIME
largest error of emission-time integral = 1.8e-10
mean position = 0.0216 angstrom
mean vibrational energy = 0.0712 eV
purity of nuclear state = 0.5642
gap slope = 2.3923 eV/angstrom
mean vertical gap = 1.9483 eV
spread of vertical gap = 0.1488 eV
same spread, vibrational ground state = 0.1094 eV
electronic excitation after pi pulse, ME = 0.93460
electronic excitation after pi pulse, CF = 0.00627
MOLECULE WITHOUT VIBRATION, same gap, coupling, kappa
time for next three tests = 20.0 hbar/eV
start (g0+e0)/sqrt2: g0 ME 0.82639, CF 0.50000
start e1: one-excitation ME 0.36078, CF 0.00000
dephasing rate = 0.050 eV, start e0
  one-excitation ME 0.39465, CF 0.20838
thermal photons n = 0.050, time = 2000 hbar/eV
  e population ME 0.045455, n/(1+2n) 0.045455
  CF norm 3.4e-44
n at 300 K: 2.0 eV 2.5e-34, 0.2 eV 4.4e-04
weak drives F = 0.0005, 0.0010 eV, t = 40
  excited population = 9.548e-05, 3.818e-04
  CF deficit = 3.509e-09, 5.614e-08
  ratios: population 3.999, deficit 15.997
strong drive F = 0.020 eV, excited population
  t = 40 hbar/eV: ME 0.13820, CF 1.30e-01
  t = 400 hbar/eV: ME 0.22383, CF 1.39e-03
error of omitted-part integral = 1.2e-12
lowest eigenvalue of omitted part = 4.7e-22
success
```
